# What an infrared plasma edge reveals about carrier density in silicon: a numerical check

```python
# Result under test: the infrared reflectance of a thick doped semiconductor
# fixes N/m_opt (N carrier density, m_opt optical mass), not N by itself,
# when the background permittivity eb is known and damping is accounted for.
# Drude model: eps = eb - (e^2/eps0)(N/m_opt)/(w^2 + i*gamma*w).
# w0 is the frequency where undamped eps = 1; x = w/w0; g = gamma/w0.
# m_l, m_t: longitudinal and transverse valley masses, in free-electron masses.
# alpha: nonparabolicity in E(1 + alpha E) = sum hbar^2 k_i^2/(2 m_i).
import numpy as np
from scipy.constants import e, m_e, epsilon_0, hbar, c, k as k_B, pi
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Round parameters, roughly in the regime of heavily doped n-type silicon
density = 1e26                 # m^-3
eb = 11.7
m_l, m_t = 0.9, 0.2
mobility = 0.01                # m^2/(V s)
temperature = 300.0            # K
alpha = 0.5                    # 1/eV
hole_masses = np.array([0.5, 0.15])

m_opt = 3 / (1 / m_l + 2 / m_t)
ratio = density / m_opt        # m^-3 per free-electron mass
gamma = e / (mobility * m_opt * m_e)
w0 = np.sqrt(e**2 * ratio / (epsilon_0 * m_e * (eb - 1)))
g_example = gamma / w0


def reflectance(x, g, background=eb):
    eps = background - (background - 1) / (x * (x + 1j * g))
    n = np.sqrt(eps)
    return np.abs((n - 1) / (n + 1))**2


def minimum(g, background=eb, power=0.0):
    """Position x and depth of the minimum; damping varies as x**power."""
    res = minimize_scalar(
        lambda x: reflectance(x, g * x**power, background),
        bounds=(0.98, 4.0), method="bounded", options={"xatol": 1e-11})
    return res.x, res.fun


def invert(w_min, r_min, background=eb):
    """N/m_opt and gamma from position and depth of the minimum."""
    g = brentq(lambda v: minimum(v, background)[1] - r_min, 1e-3, 0.6)
    w_zero = w_min / minimum(g, background)[0]
    weight = epsilon_0 * m_e * (background - 1) * w_zero**2 / e**2
    return weight, g * w_zero


# Test: driven motion of the valleys in time, field in a general direction
valleys = np.array([[m_l, m_t, m_t], [m_t, m_l, m_t], [m_t, m_t, m_l]])
direction = np.array([1.0, 2.0, 2.0]) / 3
g_drive = 0.2


def motion(t, v):
    force = direction * np.cos(t) / valleys
    return force.ravel() - g_drive * v


times = 40 * pi + np.arange(200) * 2 * pi / 200
run = solve_ivp(motion, (0, 42 * pi), np.zeros(9), t_eval=times,
                method="DOP853", rtol=1e-10, atol=1e-12)
mean_velocity = run.y.reshape(3, 3, -1).mean(axis=0)
amplitude = 2 * (mean_velocity * np.exp(1j * times)).mean(axis=1)
drude = direction / (m_opt * (g_drive - 1j))
assert np.allclose(amplitude, drude, rtol=1e-5, atol=1e-6)


# Test: band curvature averaged over a filled nonparabolic ellipsoid
def band_energy(k, masses):
    kinetic = sum(k[i]**2 / (2 * masses[i]) for i in range(3))
    return (np.sqrt(1 + 4 * alpha * kinetic) - 1) / (2 * alpha)


def mean_curvature(masses, fermi):
    q_f = np.sqrt(2 * fermi * (1 + alpha * fermi))
    u, wu = np.polynomial.legendre.leggauss(24)
    z, wz = np.polynomial.legendre.leggauss(16)
    phi = np.arange(16) * 2 * pi / 16
    q, cz, ph = np.meshgrid(q_f * (u + 1) / 2, z, phi, indexing="ij")
    weight = wu[:, None, None] * wz[None, :, None] * q**2
    s = np.sqrt(1 - cz**2)
    k = [np.sqrt(masses[0]) * q * s * np.cos(ph),
         np.sqrt(masses[1]) * q * s * np.sin(ph),
         np.sqrt(masses[2]) * q * cz]
    h = 1e-3
    up = band_energy([k[0] + h, k[1], k[2]], masses)
    mid = band_energy(k, masses)
    down = band_energy([k[0] - h, k[1], k[2]], masses)
    return np.sum(weight * (up - 2 * mid + down) / h**2) / np.sum(weight)


fermi_test = 0.3
curvature = np.mean([mean_curvature(m, fermi_test) for m in valleys])
assert abs(curvature * m_opt * (1 + 2 * alpha * fermi_test) - 1) < 1e-4

# Test: second-order shift of the minimum for weak damping
g_weak = 0.004
shift_ratio = (minimum(g_weak)[0] - 1) / (eb * g_weak**2 / 4)
assert abs(shift_ratio - 1) < 0.02


# Test: reflectance from the wave equation, then recovery of N/m_opt
def wave_reflectance(w):
    plasma_squared = density * e**2 / (epsilon_0 * m_opt * m_e)
    eps = eb - plasma_squared / (w**2 + 1j * w * gamma)
    # Depth is in units of c/w; the field vanishes at a deep wall.
    sol = solve_ivp(lambda z, y: [y[1], -eps * y[0]], (40.0, 0.0),
                    np.array([0, 1], dtype=complex), method="DOP853",
                    rtol=1e-10, atol=1e-12)
    field, slope = sol.y[:, -1]
    return abs((1j * field - slope) / (1j * field + slope))**2


x_min, r_min = minimum(g_example)
w_min = x_min * w0
assert abs(wave_reflectance(w_min) - r_min) < 1e-6
wave_min = minimize_scalar(lambda x: wave_reflectance(x * w0),
                           bounds=(0.98, 1.4), method="bounded",
                           options={"xatol": 1e-6})
depths = [minimum(g)[1] for g in np.linspace(0.001, 0.6, 40)]
assert np.all(np.diff(depths) > 0)      # depth identifies g uniquely
ratio_found, gamma_found = invert(wave_min.x * w0, wave_min.fun)
assert abs(ratio_found / ratio - 1) < 1e-3
assert abs(gamma_found / gamma - 1) < 1e-3

# Test: hole optical mass by counting states on a lattice
axis = (np.arange(120) + 0.5) / 60 - 1
k_squared = (axis[:, None, None]**2 + axis[None, :, None]**2
             + axis[None, None, :]**2)
counts = np.array([np.count_nonzero(k_squared < m / hole_masses[0])
                   for m in hole_masses])
inverse_hole_mass = np.sum(counts / hole_masses) / counts.sum()
m_hole = np.sum(hole_masses**1.5) / np.sum(hole_masses**0.5)
assert abs(inverse_hole_mass * m_hole - 1) < 5e-3  # lattice counting error

# Test: different densities, same spectrum; equal densities, different ones
twin_density = ratio * m_hole
x_grid = np.linspace(0.4, 2.5, 600)
electron_spectrum = reflectance(x_grid, g_example)


def hole_spectrum(hole_density):
    weight = hole_density * inverse_hole_mass
    scale = np.sqrt(weight / ratio)
    return reflectance(x_grid / scale, g_example / scale)


twin_difference = np.max(abs(hole_spectrum(twin_density) - electron_spectrum))
equal_difference = np.max(abs(hole_spectrum(density) - electron_spectrum))
assert twin_difference < 5e-3
assert equal_difference > 0.05

# Test: weak-field Hall factor from the sum of valley conductivity tensors
field_b = 1e-5
cross = field_b * np.array([[0, 1, 0], [-1, 0, 0], [0, 0, 0]])
sigma = np.mean([np.linalg.inv(np.diag(m) + cross) for m in valleys], axis=0)
hall_numeric = abs(np.linalg.inv(sigma)[1, 0]) / field_b
K = m_l / m_t
hall_factor = 3 * K * (K + 2) / (2 * K + 1)**2
assert abs(hall_numeric / hall_factor - 1) < 1e-6

# Size of nonparabolicity at the temperature of use
m_dos = (m_l * m_t**2)**(1 / 3)
k_f = (3 * pi**2 * density / 6)**(1 / 3)
fermi_parabolic = hbar**2 * k_f**2 / (2 * m_dos * m_e) / e
kT = k_B * temperature / e
q = np.linspace(0, 1.8, 20001)
energy = (np.sqrt(1 + 2 * alpha * q**2) - 1) / (2 * alpha)
prefactor = 6 / pi**2 * (m_dos * m_e * e / hbar**2)**1.5


def electron_density(mu):
    return prefactor * trapezoid(expit((mu - energy) / kT) * q**2, q)


mu = brentq(lambda v: electron_density(v) / density - 1, -0.3, 0.5)
occupation = expit((mu - energy) / kT)
flux = q**3 / (1 + 2 * alpha * energy)
mass_factor = (3 * trapezoid(occupation * q**2, q)
               / trapezoid(occupation, flux))
assert mass_factor > 1

# Sizes of other effects. For frequency-dependent damping only the loss varies
# here; the mass shift that causality requires is left out and can bias
# N/m_opt far more.
undamped_ratio = epsilon_0 * m_e * (eb - 1) * w_min**2 / e**2
low_background_ratio = invert(w_min, r_min, 0.95 * eb)[0]
x_var, r_var = minimum(g_example, power=-1.5)
variable_ratio = invert(x_var * w0, r_var)[0]
w0_strained = w0 * np.sqrt(m_opt / m_t)
w_strained = w0_strained * minimum(gamma / w0_strained)[0]
eps_min = eb - (eb - 1) / (x_min * (x_min + 1j * g_example))
penetration = c / (2 * w_min * np.sqrt(eps_min).imag)


def micrometres(w):
    return 2 * pi * c / w * 1e6


def percent(value, reference):
    return 100 * (value / reference - 1)


print(f"Input electron density: {density*1e-6:.3e} cm^-3")
print(f"Background permittivity: {eb:.2f}")
print(f"Valley masses m_l, m_t: {m_l:.2f}, {m_t:.2f} m0")
print(f"Mobility: {mobility*1e4:.1f} cm2/Vs")
print(f"Temperature: {temperature:.0f} K")
print(f"Optical mass: {m_opt:.4f} m0")
print(f"Input N/m_opt: {ratio*1e-6:.4e} cm^-3 per m0")
print(f"Damping energy hbar*gamma: {hbar*gamma/e:.4f} eV")
print(f"Undamped minimum energy: {hbar*w0/e:.4f} eV")
print(f"Undamped minimum wavelength: {micrometres(w0):.3f} um")
print(f"Damping ratio g: {g_example:.4f}")
print(f"Expansion parameter (eb-1)g: {(eb-1)*g_example:.3f}")
print(f"Actual minimum x: {x_min:.4f}")
print(f"Weak-damping estimate of x: {1+eb*g_example**2/4:.4f}")
print(f"Actual minimum energy: {hbar*w_min/e:.4f} eV")
print(f"Actual minimum wavelength: {micrometres(w_min):.3f} um")
print(f"Reflectance at minimum: {r_min:.4f}")
print(f"Recovered N/m_opt: {ratio_found*1e-6:.4e} cm^-3 per m0")
print(f"Recovered damping energy: {hbar*gamma_found/e:.4f} eV")
print(f"Undamped-reading N/m_opt: {undamped_ratio*1e-6:.4e} cm^-3 per m0")
print(f"Undamped-reading error: {percent(undamped_ratio, ratio):.2f} %")
for label, mass in [("optical", m_opt), ("one-valley DOS", m_dos),
                    ("six-valley DOS", 6**(2/3) * m_dos), ("free", 1.0)]:
    print(f"Density using {label} mass {mass:.4f} m0: "
          f"{ratio*mass*1e-6:.4e} cm^-3")
print(f"Model hole masses: {hole_masses[0]:.2f}, {hole_masses[1]:.2f} m0")
print(f"Hole optical mass: {m_hole:.4f} m0")
print(f"Hole density with same edge: {twin_density*1e-6:.4e} cm^-3")
print(f"Largest R difference, twin densities: {twin_difference:.5f}")
print(f"Largest R difference, equal densities: {equal_difference:.4f}")
print(f"Weak-damping shift, numerical/formula: {shift_ratio:.5f}")
print(f"Hall factor for constant scattering time: {hall_factor:.4f}")
print(f"Uncorrected Hall density: {density/hall_factor*1e-6:.4e} cm^-3")
print(f"Mass from uncorrected Hall: {m_opt/hall_factor:.4f} m0")
print(f"DC resistivity: {100/(density*e*mobility):.3e} ohm cm")
print(f"Parabolic zero-temperature Fermi energy: {fermi_parabolic:.4f} eV")
print(f"Thermal energy: {kT:.4f} eV")
print(f"Nonparabolicity alpha: {alpha:.2f} 1/eV")
print(f"Nonparabolic mass increase: {100*(mass_factor-1):.2f} %")
print(f"N/m_opt change for 5% lower background: "
      f"{percent(low_background_ratio, ratio):.2f} %")
print(f"N/m_opt bias, loss as w^-1.5 without causal mass shift: "
      f"{percent(variable_ratio, ratio):.2f} %")
print(f"Minimum after full valley transfer: {micrometres(w_strained):.3f} um")
print(f"Intensity penetration depth at minimum: {penetration*1e9:.1f} nm")
print("checks complete")
```

Output:

```
Input electron density: 1.000e+20 cm^-3
Background permittivity: 11.70
Valley masses m_l, m_t: 0.90, 0.20 m0
Mobility: 100.0 cm2/Vs
Temperature: 300 K
Optical mass: 0.2700 m0
Input N/m_opt: 3.7037e+20 cm^-3 per m0
Damping energy hbar*gamma: 0.0429 eV
Undamped minimum energy: 0.2185 eV
Undamped minimum wavelength: 5.675 um
Damping ratio g: 0.1963
Expansion parameter (eb-1)g: 2.100
Actual minimum x: 1.0456
Weak-damping estimate of x: 1.1127
Actual minimum energy: 0.2284 eV
Actual minimum wavelength: 5.428 um
Reflectance at minimum: 0.0944
Recovered N/m_opt: 3.7037e+20 cm^-3 per m0
Recovered damping energy: 0.0429 eV
Undamped-reading N/m_opt: 4.0489e+20 cm^-3 per m0
Undamped-reading error: 9.32 %
Density using optical mass 0.2700 m0: 1.0000e+20 cm^-3
Density using one-valley DOS mass 0.3302 m0: 1.2229e+20 cm^-3
Density using six-valley DOS mass 1.0903 m0: 4.0380e+20 cm^-3
Density using free mass 1.0000 m0: 3.7037e+20 cm^-3
Model hole masses: 0.50, 0.15 m0
Hole optical mass: 0.3761 m0
Hole density with same edge: 1.3931e+20 cm^-3
Largest R difference, twin densities: 0.00012
Largest R difference, equal densities: 0.3800
Weak-damping shift, numerical/formula: 0.99842
Hall factor for constant scattering time: 0.8775
Uncorrected Hall density: 1.1396e+20 cm^-3
Mass from uncorrected Hall: 0.3077 m0
DC resistivity: 6.242e-04 ohm cm
Parabolic zero-temperature Fermi energy: 0.0721 eV
Thermal energy: 0.0259 eV
Nonparabolicity alpha: 0.50 1/eV
Nonparabolic mass increase: 9.94 %
N/m_opt change for 5% lower background: -6.07 %
N/m_opt bias, loss as w^-1.5 without causal mass shift: 2.18 %
Minimum after full valley transfer: 4.708 um
Intensity penetration depth at minimum: 777.9 nm
checks complete
```
